# Thermal decay of the density matrix of a half-filled tight-binding chain: test program

```python
"""Density matrix of the half-filled nearest-neighbour chain at temperature T.

Result under test, for n >= 1 and band energy -2 t cos(k):
  rho_n = 2 kT sin(pi n/2) sum_m exp(-n kappa_m) / sqrt(4 t^2 + omega_m^2),
  omega_m = (2m+1) pi kT,  sinh(kappa_m) = omega_m / (2t).
Large odd n: decay rate kappa_0 = arcsinh(pi kT / 2t).
T -> 0 at fixed n: rho_n = sin(pi n/2) / (pi n).
Symbols: tau = kT/t; energies in the tests are in units of t.
Example: polarized potassium-40 atoms in an optical lattice.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit


def rho_direct(n, tau, points=4000):
    """Definition: Brillouin-zone average of cos(kn) times the Fermi function."""
    k = 2 * np.pi * np.arange(points) / points
    return np.mean(np.cos(k * n) * expit(2 * np.cos(k) / tau))


def rho_poles(n, tau, pairs):
    """Contribution of the first pole pairs of the Fermi function."""
    omega = (2 * np.arange(pairs) + 1) * np.pi * tau
    terms = np.exp(-n * np.arcsinh(omega / 2)) / np.sqrt(4 + omega**2)
    return 2 * tau * np.sin(np.pi * n / 2) * terms.sum()


def line_height(tau, pairs):
    """Imaginary part of k on the line just above the given number of pairs."""
    return np.arcsinh(np.pi * tau * pairs)


def ring_hamiltonian(sites):
    h = np.zeros((sites, sites))
    j = np.arange(sites)
    h[j, (j + 1) % sites] = -1.0
    h[(j + 1) % sites, j] = -1.0
    return h


# --- pole sum, remainder bound and two-sided bound against the definition
for tau in (0.05, 0.3, 1.0, 3.0):
    assert abs(rho_direct(0, tau) - 0.5) < 1e-13
    for n in (2, 4, 10):
        assert abs(rho_direct(n, tau)) < 1e-13
    for n in (1, 3, 5, 9):
        direct = rho_direct(n, tau)
        many = 3000
        # the slowly converging tail at n = 1 is replaced by its integral
        tail = np.sin(np.pi * n / 2) * np.exp(-n * line_height(tau, many)) / (np.pi * n)
        assert abs(direct - rho_poles(n, tau, many) - tail) < 1e-11
        for pairs in (1, 2, 5):
            rest = abs(direct - rho_poles(n, tau, pairs))
            assert rest <= 1.02 * np.exp(-n * line_height(tau, pairs)) + 1e-14
        lower = np.exp(-n * np.arcsinh(np.pi * tau / 2)) / (np.pi * n)
        assert lower - 1e-14 <= abs(direct) < 1 / (np.pi * n)

# --- residue of the Fermi function in the complex k plane
tau = 0.3
circle = 0.2 * np.exp(2j * np.pi * np.arange(128) / 128)
for side in (1, -1):
    pole = side * np.pi / 2 + 1j * np.arcsinh(np.pi * tau / 2)
    values = 1 / (1 + np.exp(-2 * np.cos(pole + circle) / tau))
    assert abs(np.mean(values * circle) + tau / (2 * np.sin(pole))) < 1e-10

# --- the Fermi function stays bounded on the shifted lines
largest_f = 0.0
for tau in (0.1, 0.3, 1.0, 3.0):
    for pairs in (1, 2, 5, 20):
        k = np.linspace(-np.pi, np.pi, 20001) + 1j * line_height(tau, pairs)
        f_line = np.abs(1 / (1 + np.exp(-2 * np.cos(k) / tau)))
        largest_f = max(largest_f, f_line.max())
assert largest_f <= 1 / (1 - np.exp(-4))

# --- asymptotic rate in high precision: arcsinh, not its linear form
mp.mp.dps = 90
rate_rows = []
for tau in (0.3, 1.0, 3.0):
    mesh = 400
    angles = [2 * mp.pi * j / mesh for j in range(mesh)]
    fermi = [1 / (1 + mp.exp(-2 * mp.cos(a) / mp.mpf(tau))) for a in angles]
    pair = [sum(mp.cos(n * a) * f for a, f in zip(angles, fermi)) / mesh
            for n in (41, 43)]
    rate = float(mp.log(abs(pair[0] / pair[1])) / 2)
    assert abs(rate - np.arcsinh(np.pi * tau / 2)) < 1e-10
    assert abs(rate - np.pi * tau / 2) > 0.01
    rate_rows.append((tau, rate, np.arcsinh(np.pi * tau / 2), np.pi * tau / 2))

# --- real-space diagonalization of rings with a closed shell
energy, vector = np.linalg.eigh(ring_hamiltonian(202))
rho_ring = (vector * expit(-energy / 0.3)) @ vector.T
for n in range(0, 12):
    assert abs(rho_ring[0, n] - rho_direct(n, 0.3)) < 1e-11
energy, vector = np.linalg.eigh(ring_hamiltonian(802))
occupied = vector[:, :401]
ground = occupied[0] @ occupied.T
for n in range(1, 22):
    # finite ring: relative deviation of order (pi n / sites)^2 / 6
    assert abs(np.pi * n * ground[n] - np.sin(np.pi * n / 2)) < 2e-3

# --- first thermal correction to the 1/n law, and the crossover form
x = np.pi * 0.01 / 2
measured = 1 - np.pi * 5 * rho_direct(5, 0.01, 20000)
assert abs(measured - (5 * x)**2 / 6) < 2e-6


def crossover_error(n, tau):
    form = (tau / 2) / np.sinh(n * np.pi * tau / 2)
    return abs(abs(rho_direct(n, tau)) / form - 1)


error_ratio = crossover_error(25, 0.15) / crossover_error(75, 0.05)
assert 8 < error_ratio < 10  # second order in tau at fixed n*tau: factor 9


# --- worked example: hopping from the lattice band structure
def bands(depth, cutoff, mesh):
    """Two lowest bands in recoil energies; k is the phase per site."""
    q = -1 + 2 * np.arange(mesh) / mesh
    wave = np.arange(-cutoff, cutoff + 1)
    size = wave.size
    h = np.zeros((mesh, size, size))
    h[:, np.arange(size), np.arange(size)] = (q[:, None] + 2 * wave)**2 + depth / 2
    i = np.arange(size - 1)
    h[:, i, i + 1] = -depth / 4
    h[:, i + 1, i] = -depth / 4
    return np.pi * q, np.linalg.eigvalsh(h)[:, :2]


def hopping(depth, distance, cutoff=10, mesh=400):
    k, e = bands(depth, cutoff, mesh)
    return -np.mean(e[:, 0] * np.cos(distance * k))


wavelength = 1064e-9
mass = 39.96 * const.atomic_mass
depth_along, depth_across = 8.0, 30.0
temperature = 2.0            # nK
trap_hz = 20.0
spacing_nm = wavelength / 2 * 1e9
recoil = const.h**2 / (2 * mass * wavelength**2) / const.k * 1e9   # nK
t = hopping(depth_along, 1) * recoil
t2 = hopping(depth_along, 2) * recoil
t_across = hopping(depth_across, 1) * recoil
shift_cutoff = (hopping(depth_along, 1, cutoff=5) * recoil - t)
shift_mesh = (hopping(depth_along, 1, mesh=100) * recoil - t)
assert abs(shift_cutoff) < 1e-4 * t and abs(shift_mesh) < 1e-8 * t
k_band, e_band = bands(depth_along, 10, 400)
assert abs(np.ptp(e_band[:, 0]) * recoil / (4 * t) - 1) < 5e-3

tau = temperature / t
kappa0 = np.arcsinh(np.pi * tau / 2)
kappa1 = np.arcsinh(3 * np.pi * tau / 2)

# neglected: longer hops, with the chemical potential reset to half filling
lowest = e_band[:, 0] * recoil
mu = brentq(lambda m: np.mean(expit((m - lowest) / temperature)) - 0.5,
            lowest.min(), lowest.max(), xtol=1e-12)
f_full = expit((mu - lowest) / temperature)


def rho_full(n):
    return np.mean(np.cos(n * k_band) * f_full)


second_gap = (e_band[:, 1].min() * recoil - mu) / temperature

# neglected: harmonic trap along the chain, band centre filled at trap centre
half = 150
site = np.arange(-half, half + 1)
trap_unit = (0.5 * mass * (2 * np.pi * trap_hz)**2 * (wavelength / 2)**2
             / const.k * 1e9)
h_trap = np.diag(trap_unit * site**2.0)
h_trap -= t * (np.eye(site.size, k=1) + np.eye(site.size, k=-1))
e_trap, v_trap = np.linalg.eigh(h_trap)
rho_trap = (v_trap * expit(-e_trap / temperature)) @ v_trap.T


def rho_in_trap(n):
    return rho_trap[half - (n - 1) // 2, half + (n + 1) // 2]


# neglected: tunnelling between chains in the two transverse directions
angle = 2 * np.pi * np.arange(24) / 24
across = -2 * t_across * (np.cos(angle)[:, None] + np.cos(angle)[None, :])
k_long = 2 * np.pi * np.arange(400) / 400
along = -2 * t * np.cos(k_long)
f_chain = expit(-(along[:, None] + across.ravel()[None, :]) / temperature).mean(axis=1)


def rho_coupled(n):
    return np.mean(np.cos(n * k_long) * f_chain)


print(f"Largest |f| on shifted lines: {largest_f:.4f}")
print("kT/t, rate from integral, arcsinh, linear (per site):")
for row in rate_rows:
    print("  %.1f  %.6f  %.6f  %.6f" % row)
print(f"Crossover error ratio (tau cut by 3): {error_ratio:.2f}")
print(f"Wavelength {wavelength*1e9:.0f} nm, site spacing {spacing_nm:.0f} nm")
print(f"Atomic mass {mass/const.atomic_mass:.2f} u")
print(f"Depths along, across: {depth_along:.0f}, {depth_across:.0f} recoil energies")
print(f"Recoil energy / kB: {recoil:.2f} nK")
print(f"Hopping t / kB: {t:.4f} nK")
print(f"  shift, cutoff 5 -> 10: {-shift_cutoff:.1e} nK")
print(f"  shift, mesh 100 -> 400: {-shift_mesh:.1e} nK")
print(f"Temperature {temperature:.1f} nK, kT/t = {tau:.4f}")
print(f"pi kT/2t = {np.pi*tau/2:.4f}")
print(f"kappa_0 = {kappa0:.4f}, kappa_1 = {kappa1:.4f} per site")
print(f"Decay length {1/kappa0:.3f} sites = {spacing_nm/kappa0:.0f} nm")
print(f"One-pole prefactor: {2*tau/np.sqrt(4+(np.pi*tau)**2):.4f}")
print("n, rho_n, one-pole term, T=0 value:")
for n in (1, 3, 5, 7, 9, 11):
    print(f"  {n:2d} {rho_direct(n, tau):+.6f} {rho_poles(n, tau, 1):+.6f}"
          f" {np.sin(np.pi*n/2)/(np.pi*n):+.6f}")
print("T (nK), decay length (nm), pi*n*|rho_n| at n=5:")
for temp in (10.0, 2.0, 0.5, 0.1, 0.02):
    length = spacing_nm / np.arcsinh(np.pi * temp / t / 2)
    print(f"  {temp:5.2f} {length:9.0f} {5*np.pi*abs(rho_direct(5, temp/t, 20000)):.5f}")
print("Neglected effects at the example's numbers:")
print(f"Second-neighbour hopping t2/t: {t2/t:+.4f}")
print(f"rho_2 with full lowest band: {rho_full(2):+.6f}")
print(f"Second band above mu: {second_gap:.0f} kT")
print(f"Trap {trap_hz:.0f} Hz: energy at site 10 = {100*trap_unit:.3f} nK")
print(f"Trap: filling at centre {rho_trap[half, half]:.4f},"
      f" atoms {np.trace(rho_trap):.1f}")
print(f"Hopping between chains / kB: {t_across:.4f} nK")
print("n, change of rho_n in %: full band, trap (centre only), coupled chains")
for n in (1, 5, 9):
    base = rho_direct(n, tau)
    changes = [100 * (r(n) / base - 1) for r in (rho_full, rho_in_trap, rho_coupled)]
    print("  %d  %+.2f  %+.2f  %+.2f" % (n, *changes))
print("all assertions hold")
```

Printed output:

```
Largest |f| on shifted lines: 1.0052
kT/t, rate from integral, arcsinh, linear (per site):
  0.3  0.455340  0.455340  0.471239
  1.0  1.233403  1.233403  1.570796
  3.0  2.254415  2.254415  4.712389
Crossover error ratio (tau cut by 3): 8.93
Wavelength 1064 nm, site spacing 532 nm
Atomic mass 39.96 u
Depths along, across: 8, 30 recoil energies
Recoil energy / kB: 211.66 nK
Hopping t / kB: 6.5190 nK
  shift, cutoff 5 -> 10: -1.0e-10 nK
  shift, mesh 100 -> 400: 7.4e-13 nK
Temperature 2.0 nK, kT/t = 0.3068
pi kT/2t = 0.4819
kappa_0 = 0.4650, kappa_1 = 1.1643 per site
Decay length 2.151 sites = 1144 nm
One-pole prefactor: 0.2764
n, rho_n, one-pole term, T=0 value:
   1 +0.304587 +0.173606 +0.318310
   3 -0.075219 -0.068500 -0.106103
   5 +0.027590 +0.027028 +0.063662
   7 -0.010717 -0.010665 -0.045473
   9 +0.004213 +0.004208 +0.035368
  11 -0.001661 -0.001660 -0.028937
T (nK), decay length (nm), pi*n*|rho_n| at n=5:
  10.00       330 0.00291
   2.00      1144 0.43338
   0.50      4426 0.94164
   0.10     22081 0.99758
   0.02    110394 0.99990
Neglected effects at the example's numbers:
Second-neighbour hopping t2/t: -0.0206
rho_2 with full lowest band: -0.000635
Second band above mu: 406 kT
Trap 20 Hz: energy at site 10 = 1.074 nK
Trap: filling at centre 0.5001, atoms 26.9
Hopping between chains / kB: 0.0980 nK
n, change of rho_n in %: full band, trap (centre only), coupled chains
  1  -0.02  +0.00  -0.01
  5  -0.25  -0.00  -0.28
  9  -0.73  -0.13  -0.84
all assertions hold
```
